# Second-order energy of a closed-shell atom: radial formula and neon: a program that tests the result

```python
"""Second-order (MP2) energy of a closed-shell atom as radial sums; neon.
Tests: 3j/6j factors vs explicit m sums of quadrature Gaunt integrals; multipole
potential vs incomplete gamma; 6j form vs LS form; radial code in a Gaussian basis
vs PySCF RHF/MP2 and four-index sums (pair, spin, l, 1S); virial theorem; large-l
laws; convergence in knots and in l.  Hartree atomic units."""
import numpy as np
from math import factorial as fa, sqrt, pi
from fractions import Fraction
from functools import lru_cache
from collections import defaultdict
from itertools import product
from scipy.linalg import eigh
from scipy.interpolate import BSpline
from scipy.special import lpmv, zeta, gammainc, gammaincc, gamma
from numpy.polynomial.legendre import leggauss, legvander
from pyscf import gto, scf, mp, ao2mo

Z, DEG, NG, R0, RMAX, LMAX = 10, 7, 14, 0.03, 14.0, 12

# ---------- angular algebra ----------
def ok(a, b, c): return abs(a-b) <= c <= a+b
def tri(a, b, c): return fa(a+b-c)*fa(a-b+c)*fa(b+c-a)/fa(a+b+c+1)
@lru_cache(None)
def tj0(a, b, c):
    if not ok(a, b, c) or (a+b+c) % 2: return 0.0
    g = (a+b+c)//2
    return (-1)**g*sqrt(tri(a, b, c))*fa(g)/(fa(g-a)*fa(g-b)*fa(g-c))
@lru_cache(None)
def sixj(a, b, c, d, e, f):
    T = [(a, b, c), (a, e, f), (d, b, f), (d, e, c)]
    if not all(ok(*t) for t in T): return 0.0
    lo = [sum(t) for t in T]; hi = [a+b+d+e, b+c+e+f, a+c+d+f]; s = Fraction(0)
    for t in range(max(lo), min(hi)+1):
        den = 1
        for x in lo: den *= fa(t-x)
        for x in hi: den *= fa(x-t)
        s += Fraction((-1)**t*fa(t+1), den)
    return float(s)*sqrt(np.prod([tri(*t) for t in T]))
def red(l, k, m): return (-1)**l*sqrt((2*l+1)*(2*m+1))*tj0(l, k, m)
def klist(la, lb, lr, ls):
    return [k for k in range(abs(la-lr), la+lr+1) if tj0(la, k, lr) and tj0(lb, k, ls)]

xa, wa = leggauss(20)
@lru_cache(None)
def theta(l):  # Y_lm(theta, 0) for m=-l..l
    out = []
    for m in range(-l, l+1):
        n = abs(m)
        y = sqrt((2*l+1)/(4*pi)*fa(l-n)/fa(l+n))*lpmv(n, l, xa)
        out.append(y*(-1)**n if m < 0 else y)
    return np.array(out)
@lru_cache(None)
def gaunt(l1, k, l2, sg):  # <l1 m1|C_kq|l2 m2> (sg=+1) or with C_kq^* (sg=-1)
    G = 2*pi*sqrt(4*pi/(2*k+1))*np.einsum('ax,qx,bx,x->aqb', theta(l1), theta(k), theta(l2), wa)
    m1, q, m2 = np.ogrid[-l1:l1+1, -k:k+1, -l2:l2+1]
    return G*(m1 == sg*q+m2)
def angm(la, lb, lr, ls, k):
    return np.einsum('aqr,bqs->abrs', gaunt(la, k, lr, -1), gaunt(lb, k, ls, 1))
err, ncase = 0.0, 0
for la, lb, lr, ls in product(range(3), range(3), range(4), range(4)):
    for k in klist(la, lb, lr, ls):
        A = angm(la, lb, lr, ls, k); c = red(la, k, lr)*red(lb, k, ls)
        for k2 in klist(la, lb, lr, ls):
            err = max(err, abs(np.sum(A*angm(la, lb, lr, ls, k2))-(k == k2)*c*c/(2*k+1)))
        for k2 in klist(la, lb, ls, lr):
            ex = np.einsum('abrs,absr->', A, angm(la, lb, ls, lr, k2))
            fx = (-1)**(k+k2)*sixj(la, lr, k, lb, ls, k2)*c*red(la, k2, ls)*red(lb, k2, lr)
            err = max(err, abs(ex-fx)); ncase += 1
assert err < 1e-11
print(f"angular test: {ncase} exchange cases, max error {err:.1e}")

# ---------- radial grid and multipole potentials ----------
xg, wg = leggauss(NG)
Pl = legvander(xg, NG)
Int = np.array([xg+1]+[(Pl[:, n+1]-Pl[:, n-1])/(2*n+1) for n in range(1, NG)]).T
Smat = Int@np.linalg.inv(Pl[:, :NG])   # integral from -1 to x_i of the interpolant
class Grid:
    def __init__(s, n):
        s.n = n; s.t = R0*np.expm1(np.linspace(0, np.log(1+RMAX/R0), n+1))
        s.hw = (np.diff(s.t)/2)[:, None]
        s.r = (s.t[:-1, None]+s.hw*(xg+1)).ravel(); s.w = (s.hw*wg).ravel()
    def pot(s, k, rho):  # int rho(r') r<^k/r>^(k+1) dr', one column per density
        rk = (s.r**k)[:, None]; r1 = rk*s.r[:, None]; m = rho.shape[1]
        f = (rho*rk).reshape(s.n, NG, m); g = (rho/r1).reshape(s.n, NG, m)
        tf = (wg@f)*s.hw; tg = (wg@g)*s.hw
        cf = np.vstack([np.zeros((1, m)), np.cumsum(tf, 0)[:-1]])
        cg = np.cumsum(tg[::-1], 0)[::-1]
        inn = cf[:, None]+(Smat@f)*s.hw[:, None]
        out = cg[:, None]-(Smat@g)*s.hw[:, None]
        return inn.reshape(-1, m)/r1+out.reshape(-1, m)*rk
    def splines(s, lmax):
        t = np.r_[[0.]*DEG, s.t, [s.t[-1]]*DEG]
        sp = BSpline(t, np.eye(len(t)-DEG-1), DEG); B, dB = sp(s.r), sp(s.r, nu=1)
        return [(B[:, l+1:-1], dB[:, l+1:-1]) for l in range(lmax+1)]  # P ~ r^(l+1) for l < DEG; for l >= DEG, P = 0 on the first l-DEG+1 intervals
    def gauss(s, expo):
        r = s.r[:, None]
        return [(r**(l+1)*np.exp(-a*r*r), ((l+1)*r**l-2*a*r**(l+2))*np.exp(-a*r*r))
                for l, a in enumerate(map(np.array, expo))]
fine = Grid(90); r = fine.r
vex = gamma(27)*gammainc(27, 4*r)/4.0**27/r**13+r**12*gammaincc(2, 4*r)/16
perr = np.max(abs(fine.pot(12, (r**14*np.exp(-4*r))[:, None])[:, 0]-vex))/vex.max()
assert perr < 1e-10
print(f"k=12 potential test: relative error {perr:.1e}")

# ---------- radial Hartree-Fock and second-order sums ----------
def solve(g, basis):
    w = g.w[:, None]; rr = g.r[:, None]; B, S, T, h = [], [], [], []
    for l, (b, d) in enumerate(basis):
        nrm = np.sqrt(np.sum(w*b*b, 0)); b, d = b/nrm, d/nrm
        B.append(b); S.append(b.T@(w*b))
        T.append(.5*d.T@(w*d)+.5*l*(l+1)*b.T@(w/rr**2*b)); h.append(T[l]-Z*b.T@(w/rr*b))
    def G2(l, occ):
        v = g.pot(0, sum(2*(2*lb+1)*P*P for lb, _, P in occ))
        M = B[l].T@(w*v*B[l])
        for lb, _, P in occ:
            for k in range(abs(l-lb), l+lb+1, 2):
                M -= (2*lb+1)*tj0(l, k, lb)**2*B[l].T@(w*P*g.pot(k, P*B[l]))
        return (M+M.T)/2
    n0 = len(S[0])**2
    x = np.concatenate([(B[l].T@(w*8*(1-np.exp(-2*rr))/rr*B[l])).ravel() for l in (0, 1)])
    hx, hr = [], []
    for it in range(40):   # Anderson-accelerated SCF on the two-electron matrices
        sol = [eigh(h[0]+x[:n0].reshape(S[0].shape), S[0]),
               eigh(h[1]+x[n0:].reshape(S[1].shape), S[1])]
        occ = [(l, sol[l][0][i], B[l]@sol[l][1][:, i:i+1]) for l, i in ((0, 0), (0, 1), (1, 0))]
        res = np.concatenate([G2(0, occ).ravel(), G2(1, occ).ravel()])-x
        if abs(res).max() < 1e-9: break
        xn = x+.7*res
        if hx:
            dX = np.array(hx).T-x[:, None]; dR = np.array(hr).T-res[:, None]
            xn = xn+(dX+.7*dR)@np.linalg.lstsq(dR, -res, rcond=1e-12)[0]
        hx, hr = (hx+[x])[-6:], (hr+[res])[-6:]; x = xn
    assert abs(res).max() < 1e-6   # floor set by rounding in eigh with stiff splines
    cs = [(0, sol[0][1][:, 0]), (0, sol[0][1][:, 1]), (1, sol[1][1][:, 0])]
    ehf = sum((2*l+1)*(c@h[l]@c+o[1]) for (l, c), o in zip(cs, occ))
    ekin = sum(2*(2*l+1)*(c@T[l]@c) for l, c in cs)
    sol += [eigh(h[l]+G2(l, occ), S[l]) for l in range(2, len(B))]
    skip = [2, 1]+[0]*len(B)
    vir = [(e[skip[l]:], B[l]@c[:, skip[l]:]) for l, (e, c) in enumerate(sol)]
    @lru_cache(None)
    def U(b, ls, k): return g.pot(k, occ[b][2]*vir[ls][1])
    @lru_cache(None)
    def R(a, b, lr, ls, k): return (w*occ[a][2]*vir[lr][1]).T@U(b, ls, k)
    def X(a, b, lr, ls):
        la, lb = occ[a][0], occ[b][0]
        return {k: R(a, b, lr, ls, k)*red(la, k, lr)*red(lb, k, ls) for k in klist(la, lb, lr, ls)}
    eLS, e6 = defaultdict(float), defaultdict(float)
    for a, b, lr, ls in product(range(3), range(3), range(len(B)), range(len(B))):
        la, lb = occ[a][0], occ[b][0]
        if a > b or (la+lb+lr+ls) % 2 or abs(lr-ls) > la+lb: continue
        D = vir[lr][0][:, None]+vir[ls][0][None]-occ[a][1]-occ[b][1]
        X1 = X(a, b, lr, ls); X2 = {k: v.T for k, v in X(a, b, ls, lr).items()}
        f = 2-(a == b); l = max(lr, ls)
        num = sum(2*v*v/(2*k+1) for k, v in X1.items())
        num = num-sum((-1)**(k+q)*sixj(la, lr, k, lb, ls, q)*v*u
                      for k, v in X1.items() for q, u in X2.items())
        e6[a, b, l] -= f*np.sum(num/D)
        for L in range(max(abs(la-lb), abs(lr-ls)), min(la+lb, lr+ls)+1):
            V = (-1)**(lr+lb+L)*sum(sixj(la, lb, L, ls, lr, k)*v for k, v in X1.items())
            W = (-1)**(lr+ls+L)*(-1)**(ls+lb+L)*sum(sixj(la, lb, L, lr, ls, k)*v for k, v in X2.items())
            for s in (0, 1):
                eLS[a, b, s, L, l, abs(lr-ls)] -= f*(2*L+1)*(2*s+1)/4*np.sum((V+(-1)**s*W)**2/D)
    for key, v in e6.items():   # form (A) against form (B)
        assert abs(v-sum(u for q, u in eLS.items() if (q[0], q[1], q[4]) == key)) < 1e-10
    for q, u in eLS.items():    # Pauli-forbidden terms of equivalent electrons
        if q[0] == q[1] and (q[2]+q[3]) % 2: assert abs(u) < 1e-12
    return ehf, ekin, occ, vir, eLS, e6, R

# ---------- independent road: PySCF in the same Gaussian basis ----------
expo = [[.25*3**i for i in range(10)], [.2*3**i for i in range(7)], [.6, 1.8, 5.4], [1.2, 3.6], [3.]]
ehg, _, _, _, eg, e6g, _ = solve(fine, fine.gauss(expo))
scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom='Ne 0 0 0', verbose=0,
            basis={'Ne': [[l, [a, 1.0]] for l, e in enumerate(expo) for a in e]})
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8
eri = mol.intor('int2e', aosym='s8'); mf._eri = eri; mf.kernel()
emp2 = mp.MP2(mf).kernel()[0]
C, eps = mf.mo_coeff, mf.mo_energy; nv = C.shape[1]-5
K = ao2mo.incore.general(eri, (C[:, :5], C[:, 5:], C[:, :5], C[:, 5:]), compact=False)
K = K.reshape(5, nv, 5, nv).transpose(0, 2, 1, 3)
lao = np.concatenate([[mol.bas_angular(i)]*(2*mol.bas_angular(i)+1) for i in range(mol.nbas)])
pop = C*(mf.get_ovlp()@C)
lv = np.argmax([pop[lao == l].sum(0) for l in range(5)], 0)[5:]
lmx = np.maximum.outer(lv, lv); sh = [[0], [1], [2, 3, 4]]; ev2 = eps[5:, None]+eps[None, 5:]
dev = 0.0
for a, b, s, l in product(range(3), range(3), (0, 1), range(5)):
    if a > b: continue
    ref = -sum((2-(a == b))*(2*s+1)/4*np.sum(((K[i, j]+(-1)**s*K[i, j].T)**2/(ev2-eps[i]-eps[j]))[lmx == l])
               for i in sh[a] for j in sh[b])
    dev = max(dev, abs(ref-sum(u for q, u in eg.items() if q[:3] == (a, b, s) and q[4] == l)))
ref1S = -np.sum((sum(K[i, i] for i in sh[2])/sqrt(3))**2/(ev2-2*eps[2]))
my1S = sum(u for q, u in eg.items() if q[:4] == (2, 2, 0, 0))
assert abs(ehg-mf.e_tot) < 1e-7 and abs(sum(e6g.values())-emp2) < 1e-7
assert dev < 1e-7 and abs(ref1S-my1S) < 1e-7
print("Gaussian test: s .25*3^(0..9), p .2*3^(0..6), d .6 1.8 5.4, f 1.2 3.6, g 3 bohr^-2")
print(f"  E_HF radial {ehg:.8f}  PySCF {mf.e_tot:.8f} Eh")
print(f"  E2   radial {sum(e6g.values()):.8f}  PySCF {emp2:.8f} Eh")
print(f"  2p2 1S radial {my1S:.8f} explicit {ref1S:.8f} Eh; max pair/spin/l dev {dev:.1e} Eh")

# ---------- neon in B-splines ----------
ehf, ekin, occ, vir, eLS, e6, R = solve(fine, fine.splines(LMAX))
assert abs((ehf-ekin)/ekin+2) < 1e-6 and ehf < ehg
print(f"Ne Z={Z}: degree {DEG}, {fine.n} intervals, r0={R0}, box {RMAX} bohr, {NG} Gauss pts, lmax={LMAX}")
print(f"E_HF {ehf:.6f} Eh, -V/T {(ekin-ehf)/ekin:.7f}")
print("eps 1s 2s 2p (Eh): "+" ".join(f"{o[1]:.6f}" for o in occ))
Dd = vir[2][0][:, None]+vir[2][0][None]-2*occ[2][1]; blk = 0.0
print("2p2->dd block: k k' direct factor, exchange factor, T_kk' (Eh)")
for k, q in product((1, 3), (1, 3)):
    cd = (k == q)*red(1, k, 2)**4/(2*k+1)
    cx = (-1)**(k+q)*sixj(1, 2, k, 1, 2, q)*red(1, k, 2)**2*red(1, q, 2)**2
    Tk = np.sum(R(2, 2, 2, 2, k)*R(2, 2, 2, 2, q)/Dd); blk -= (2*cd-cx)*Tk
    print(f"  {k} {q} {cd:.6f} {cx:.6f} {Tk:.8f}")
assert abs(blk-sum(u for q, u in eLS.items() if q[:2] == (2, 2) and q[4:] == (2, 0))) < 1e-10
print(f"  block energy {1e3*blk:.4f} mEh; LS parts 1S 3P 1D: "
      + " ".join(f"{1e3*eLS[2, 2, s, L, 2, 0]:.4f}" for s, L in ((0, 0), (1, 1), (0, 2))))
pairs = [(0, 0), (0, 1), (1, 1), (0, 2), (1, 2), (2, 2)]; nm = ['1s', '2s', '2p']
print("-e (mEh) l: "+" ".join(nm[a]+nm[b] for a, b in pairs)+" total cumulative")
cum = 0.0
for l in range(LMAX+1):
    row = [-1e3*e6.get((a, b, l), 0.0) for a, b in pairs]; cum += sum(row)
    print(f"{l:2d} "+" ".join(f"{v:8.4f}" for v in row)+f" {sum(row):8.4f} {cum:8.4f}")

def extrap(term, lm):  # truncated sum, tail, leading coefficient, local exponent
    tot = sum(u for q, u in eLS.items() if q[:4] == term and q[4] <= lm)
    n = 6 if term[2] else 4; tail = lead = 0.0
    for d in sorted({q[5] for q in eLS if q[:4] == term}):
        ls = np.arange(lm-3, lm+1); lam = ls-d/2+.5
        e = np.array([eLS[term+(int(l), d)] for l in ls])
        c = np.linalg.lstsq(np.c_[lam**0, lam**-2.], -e*lam**n, rcond=None)[0]
        tail -= c[0]*zeta(n, lam[-1]+1)+c[1]*zeta(n+2, lam[-1]+1); lead += c[0]
        p = -np.log(e[-1]/e[-2])/np.log(lam[-1]/lam[-2])
    return tot, tail, lead, p
terms = sorted({q[:4] for q in eLS if not (q[0] == q[1] and (q[2]+q[3]) % 2)})
print("term: sum l<=12, tail, total (mEh); singlet a_fit, A (Eh) / triplet exponent")
acc = np.zeros(2); bys = [0.0, 0.0]; Atot = 0.0
for t in terms:
    a, b, s, L = t; la, lb = occ[a][0], occ[b][0]
    tot, tail, lead, p = extrap(t, LMAX); acc += (tot, tail); bys[s] += tot+tail
    if s == 0:
        I4 = np.sum(fine.w*fine.r*(occ[a][2]*occ[b][2])[:, 0]**2)
        A = 3/8*(2-(a == b))*(2*L+1)*(2*la+1)*(2*lb+1)*tj0(la, lb, L)**2*I4; Atot += A
        assert abs(lead/A-1) < 0.05   # neglected lambda^-8 term and finite radial basis
        extra = f"{lead:.5f} {A:.5f}"
    else:
        assert abs(p-6) < 0.7         # local slope at l = 11, 12
        extra = f"{p:.3f}"
    print(f"{nm[a]+nm[b]} {2*s+1}{'SPD'[L]} {1e3*tot:9.4f} {1e3*tail:8.4f} {1e3*(tot+tail):9.4f}  {extra}")
e10 = sum(sum(extrap(t, 10)[:2]) for t in terms)
coarse = Grid(60); ec = sum(solve(coarse, coarse.splines(LMAX))[5].values())
assert abs(e10-acc.sum()) < 3e-5 and abs(ec-acc[0]) < 3e-5
print(f"sum of A {Atot:.4f} Eh; singlets {1e3*bys[0]:.3f}, triplets {1e3*bys[1]:.3f} mEh")
print(f"E2 l<=12 {1e3*acc[0]:.4f}, tail {1e3*acc[1]:.4f}, total {1e3*acc.sum():.3f} mEh")
print(f"E2 extrapolated from l<=10 {1e3*e10:.3f} mEh (shift {1e3*(e10-acc.sum()):.4f})")
print(f"E2 l<=12 with 60 intervals {1e3*ec:.4f} mEh (shift {1e3*(ec-acc[0]):.4f})")
print(f"E_HF + E2 {ehf+acc.sum():.5f} Eh")
print("ALL CHECKS PASSED")
```

It prints:

```
angular test: 120 exchange cases, max error 4.4e-15
k=12 potential test: relative error 1.9e-11
Gaussian test: s .25*3^(0..9), p .2*3^(0..6), d .6 1.8 5.4, f 1.2 3.6, g 3 bohr^-2
  E_HF radial -128.52988117  PySCF -128.52988117 Eh
  E2   radial -0.34980011  PySCF -0.34980011 Eh
  2p2 1S radial -0.04230363 explicit -0.04230363 Eh; max pair/spin/l dev 4.4e-12 Eh
Ne Z=10: degree 7, 90 intervals, r0=0.03, box 14.0 bohr, 14 Gauss pts, lmax=12
E_HF -128.547098 Eh, -V/T 2.0000000
eps 1s 2s 2p (Eh): -32.772443 -1.930391 -0.850410
2p2->dd block: k k' direct factor, exchange factor, T_kk' (Eh)
  1 1 1.333333 0.133333 0.04041201
  1 3 0.000000 0.514286 0.02426524
  3 1 0.000000 0.514286 0.02426524
  3 3 0.236152 0.015743 0.01530265
  block energy -84.4051 mEh; LS parts 1S 3P 1D: -20.7825 -40.3631 -23.2596
-e (mEh) l: 1s1s 1s2s 2s2s 1s2p 2s2p 2p2p total cumulative
 0  12.1262   1.7262   3.1830  -0.0000  -0.0000   2.2949  19.3302  19.3302
 1  22.5094   2.9297   1.8439   6.3505  42.6286  96.4873 172.7494 192.0796
 2   3.7421   0.6432   4.6257  13.0673  17.2014  91.1246 130.4043 322.4839
 3   1.0444   0.1522   1.3048   1.8293  17.6738  15.9646  37.9691 360.4530
 4   0.3958   0.0528   0.5056   0.4735   5.1636   8.3150  14.9064 375.3594
 5   0.1809   0.0229   0.2349   0.1759   2.0540   3.1689   5.8374 381.1968
 6   0.0938   0.0115   0.1232   0.0804   0.9770   1.4670   2.7529 383.9497
 7   0.0533   0.0064   0.0706   0.0420   0.5234   0.7711   1.4668 385.4165
 8   0.0325   0.0038   0.0433   0.0241   0.3054   0.4437   0.8528 386.2693
 9   0.0209   0.0024   0.0280   0.0148   0.1901   0.2733   0.5295 386.7988
10   0.0140   0.0016   0.0188   0.0096   0.1245   0.1775   0.3461 387.1449
11   0.0098   0.0011   0.0132   0.0065   0.0849   0.1202   0.2357 387.3806
12   0.0070   0.0008   0.0095   0.0046   0.0599   0.0844   0.1661 387.5466
term: sum l<=12, tail, total (mEh); singlet a_fit, A (Eh) / triplet exponent
1s1s 1S  -40.2301  -0.0260  -40.2561  0.17240 0.17311
1s2s 1S   -3.9721  -0.0029   -3.9750  0.01928 0.01936
1s2s 3S   -1.5827  -0.0000   -1.5827  5.938
1s2p 1P   -8.1670  -0.0156   -8.1826  0.09168 0.09187
1s2p 3P  -13.9114  -0.0003  -13.9116  6.001
2s2s 1S  -12.0044  -0.0352  -12.0396  0.23512 0.23574
2s2p 1P  -60.2795  -0.2087  -60.4882  1.23269 1.23533
2s2p 3P  -26.7071  -0.0018  -26.7088  5.954
2p2p 1S  -45.4900  -0.0852  -45.5752  0.56059 0.56161
2p2p 1D  -87.8647  -0.2036  -88.0682  1.12020 1.12323
2p2p 3P  -87.3377  -0.0039  -87.3416  6.003
sum of A 3.4403 Eh; singlets -258.585, triplets -129.545 mEh
E2 l<=12 -387.5466, tail -0.5832, total -388.130 mEh
E2 extrapolated from l<=10 -388.129 mEh (shift 0.0006)
E2 l<=12 with 60 intervals -387.5428 mEh (shift 0.0038)
E_HF + E2 -128.93523 Eh
ALL CHECKS PASSED
```
